# Unitarity of the Green-function scattering matrix from the Dyson equation: test program

```python
"""
Result under test: for Hermitian H, real energy E and retarded lead
self-energies Sigma_a, with Gamma_a = i(Sigma_a - Sigma_a^dagger) >= 0,
    S = -1 + i Gamma^(1/2) G Gamma^(1/2),   Gamma = sum of all Gamma_a,
is unitary, where G solves the Dyson equation (E - H) G = 1 + Sigma G.
Part A: random devices with overlapping leads, and cases where it must fail.
Part B: GaAs quantum wire in a magnetic field. S is compared with direct
matching of lead waves, which uses no self-energy and no Green function.
Energies in meV, lengths in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as sc

HBAR_MEV_S = sc.hbar / sc.e * 1e3
KB_MEV = sc.k / sc.e * 1e3


def dag(a):
    return a.conj().T


def size_of(a):
    return np.linalg.norm(a, 2)


def broadening(sigma):
    return 1j * (sigma - dag(sigma))


def positive_root(gamma):
    w, v = np.linalg.eigh((gamma + dag(gamma)) / 2)
    assert w.min() > -1e-9 * max(1.0, w.max())
    return (v * np.sqrt(np.clip(w, 0, None))) @ dag(v)


def s_from_root(root, green):
    return -np.eye(root.shape[0]) + 1j * root @ green @ dag(root)


def unitarity_error(s):
    one = np.eye(len(s))
    return max(size_of(dag(s) @ s - one), size_of(s @ dag(s) - one))


# ---------------- Part A: general algebra on random devices ----------------
rng = np.random.default_rng(7)


def random_complex(n, m):
    return rng.normal(size=(n, m)) + 1j * rng.normal(size=(n, m))


worst_random = 0.0
smallest_naive_error = np.inf
for trial in range(20):
    n = 6
    h = random_complex(n, n)
    h = (h + dag(h)) / 2
    energy = 0.3
    gammas, sigma = [], np.zeros((n, n), complex)
    for lead in range(3):
        b = random_complex(n, 2) * 0.5
        shift = random_complex(n, n) * 0.3
        gammas.append(b @ dag(b))
        sigma += (shift + dag(shift)) / 2 - 0.5j * gammas[-1]
    gamma = sum(gammas)
    bare = np.linalg.inv(energy * np.eye(n) - h)
    green = np.linalg.solve(np.eye(n) - bare @ sigma, bare)
    scale = 1 + size_of(green) ** 2 * size_of(gamma)
    drop = green - dag(green)
    assert size_of(drop + 1j * dag(green) @ gamma @ green) < 1e-9 * scale
    assert size_of(drop + 1j * green @ gamma @ dag(green)) < 1e-9 * scale
    err = unitarity_error(s_from_root(positive_root(gamma), green))
    roots = [positive_root(g) for g in gammas]
    err_stacked = unitarity_error(s_from_root(np.vstack(roots), green))
    worst_random = max(worst_random, err, err_stacked)
    # sum of separate roots is not the root of the sum for shared orbitals
    smallest_naive_error = min(smallest_naive_error,
                               unitarity_error(s_from_root(sum(roots), green)))
    # current conservation for the lead-to-lead transmissions
    t_ab = np.array([[np.trace(ga @ green @ gb @ dag(green)).real
                      for gb in gammas] for ga in gammas])
    assert np.allclose(t_ab.sum(0), t_ab.sum(1), rtol=1e-8, atol=1e-9)
    # one lead left out of the root but kept in the Green function
    kept = positive_root(gammas[0] + gammas[1])
    s_kept = s_from_root(kept, green)
    lost = kept @ dag(green) @ gammas[2] @ green @ kept
    assert size_of(np.eye(n) - dag(s_kept) @ s_kept - lost) < 1e-8 * scale
assert worst_random < 1e-8
assert smallest_naive_error > 1e-2

# a bound state decoupled from both leads, exactly at the energy used
h_ring = -np.array([[0, 1, 1, 0], [1, 0, 0, 1],
                    [1, 0, 0, 1], [0, 1, 1, 0]], float)
gamma_ring = np.diag([0.8, 0.0, 0.0, 0.5])
inverse_green = -h_ring + 0.5j * gamma_ring
assert np.linalg.svd(inverse_green, compute_uv=False).min() < 1e-12
green_ring = np.linalg.pinv(inverse_green, rcond=1e-10)
assert unitarity_error(s_from_root(positive_root(gamma_ring), green_ring)) < 1e-10

# one level shared by two leads
level_gl, level_gr, level_de = 0.3, 0.1, 0.1
level_green = np.array([[1 / (level_de + 0.5j * (level_gl + level_gr))]])
level_s = s_from_root(np.array([[np.sqrt(level_gl + level_gr)]]), level_green)[0, 0]
level_big = s_from_root(np.sqrt(np.array([[level_gl], [level_gr]])), level_green)
level_t = abs(level_big[1, 0]) ** 2
level_r = abs(level_big[0, 0]) ** 2
assert abs(abs(level_s) - 1) < 1e-12 and unitarity_error(level_big) < 1e-12
assert abs(level_t - level_gl * level_gr
           / (level_de**2 + (level_gl + level_gr)**2 / 4)) < 1e-12
assert abs(level_r + level_t - 1) < 1e-12

# ---------------- Part B: GaAs quantum wire, rough typical values ----------
MASS = 0.067
WIDTH, LENGTH, SPACING = 60.0, 120.0, 5.0
FIELD_T, E_FERMI = 1.0, 10.0
HEIGHT, RANGE, X0, Y0 = 15.0, 12.0, 10.0, 8.0


def build_wire(spacing=SPACING, mass=MASS, height=HEIGHT):
    """Slice matrix, hopping to the next slice, and device Hamiltonian."""
    hop = sc.hbar**2 / (2 * mass * sc.m_e * (spacing * 1e-9)**2) / sc.e * 1e3
    ny = round(WIDTH / spacing) - 1
    nx = round(LENGTH / spacing) + 1
    y = (np.arange(ny) + 1) * spacing - WIDTH / 2
    x = np.arange(nx) * spacing - LENGTH / 2
    h0 = 4 * hop * np.eye(ny) - hop * (np.eye(ny, k=1) + np.eye(ny, k=-1))
    phase = sc.e * FIELD_T * spacing * y * 1e-18 / sc.hbar
    u = np.diag(-hop * np.exp(1j * phase))
    r2 = (x[:, None] - X0)**2 + (y[None, :] - Y0)**2
    h = (np.kron(np.eye(nx), h0) + np.kron(np.eye(nx, k=1), u)
         + np.kron(np.eye(nx, k=-1), dag(u))
         + np.diag((height * np.exp(-r2 / (2 * RANGE**2))).ravel()))
    return h0, u, h, hop


def lead_modes(energy, h0, u):
    """Bloch factors, vectors, fluxes (times hbar), open flags: right, left."""
    n = len(h0)
    u_inv = np.diag(1 / np.diag(u))
    transfer = np.block([[u_inv @ (energy * np.eye(n) - h0), -u_inv @ dag(u)],
                         [np.eye(n), np.zeros((n, n))]])
    lam, vec = np.linalg.eig(transfer)
    phi = vec[n:] / np.linalg.norm(vec[n:], axis=0)
    flux = 2 * np.imag(lam.conj() * np.sum(phi.conj() * (dag(u) @ phi), axis=0))
    is_open = np.abs(np.abs(lam) - 1) < 1e-7
    right = np.where(is_open, flux > 0, np.abs(lam) < 1)
    assert right.sum() == n
    return [(lam[k], phi[:, k], flux[k], is_open[k]) for k in (right, ~right)]


def lead_self_energies(energy, h0, u):
    right, left = lead_modes(energy, h0, u)
    sig_left = dag(u) @ (left[1] / left[0]) @ np.linalg.inv(left[1])
    sig_right = u @ (right[1] * right[0]) @ np.linalg.inv(right[1])
    return sig_left, sig_right


def transmission(energy, wire):
    """Caroli formula from the end-to-end block of the Green function."""
    h0, u, h, _ = wire
    n, size = len(h0), len(h)
    sl, sr = lead_self_energies(energy, h0, u)
    a = energy * np.eye(size) - h
    a[:n, :n] -= sl
    a[-n:, -n:] -= sr
    g_rl = np.linalg.solve(a, np.eye(size, n))[-n:]
    return np.trace(broadening(sr) @ g_rl @ broadening(sl) @ dag(g_rl)).real


def match_waves(energy, wire):
    """Schroedinger equation for each open mode sent in from the left."""
    h0, u, h, _ = wire
    n, size = len(h0), len(h)
    (lp, pp, fp, op), (lm, pm, fm, om) = lead_modes(energy, h0, u)
    a = np.zeros((size + 2 * n, size + 2 * n), complex)
    a[:size, :size] = energy * np.eye(size) - h
    a[:n, size:size + n] = -dag(u) @ pm
    a[size - n:size, size + n:] = -u @ (pp * lp)
    a[size:size + n, :n] = np.eye(n)
    a[size:size + n, size:size + n] = -pm * lm
    a[size + n:, size - n:size] = np.eye(n)
    a[size + n:, size + n:] = -pp
    rhs = np.zeros((size + 2 * n, op.sum()), complex)
    first_slice = pp[:, op] * lp[op]
    rhs[:n] = dag(u) @ pp[:, op]
    rhs[size:size + n] = first_slice
    sol = np.linalg.solve(a, rhs)
    f_in = fp[op]
    refl = sol[size:size + n][om] * np.sqrt(-fm[om])[:, None] / np.sqrt(f_in)
    tran = sol[size + n:][op] * np.sqrt(f_in)[:, None] / np.sqrt(f_in)
    return first_slice, sol[:size], refl, tran, f_in


wire = build_wire()
h0, u, h, hop = wire
n, size = len(h0), len(h)
one = np.eye(size)
assert size_of(h - dag(h)) < 1e-10
sl, sr = lead_self_energies(E_FERMI, h0, u)
sigma_l = np.zeros((size, size), complex)
sigma_r = np.zeros((size, size), complex)
sigma_l[:n, :n] = sl
sigma_r[-n:, -n:] = sr
gamma_l, gamma_r = broadening(sigma_l), broadening(sigma_r)
green = np.linalg.inv(E_FERMI * one - h - sigma_l - sigma_r)
root = positive_root(gamma_l + gamma_r)
s = s_from_root(root, green)
wire_error = unitarity_error(s)
assert wire_error < 1e-8
asymmetry = size_of(s - s.T)
assert asymmetry > 1e-2

# S as a map from incoming to outgoing waves, all phases included
phi_in, psi, refl, tran, f_in = match_waves(E_FERMI, wire)
n_open = len(f_in)
wave_in = np.zeros((size, n_open), complex)
wave_in[:n] = phi_in
wave_out = np.zeros_like(wave_in)
wave_out[:n] = psi[:n] - phi_in
wave_out[-n:] = psi[-n:]
map_error = size_of(s @ root @ wave_in - root @ wave_out) / size_of(root @ wave_in)
assert map_error < 1e-8
assert size_of(psi - 1j * green @ gamma_l @ wave_in) < 1e-8 * size_of(psi)
assert np.allclose(dag(wave_in) @ gamma_l @ wave_in, np.diag(f_in), atol=1e-8)

t_caroli = transmission(E_FERMI, wire)
t_back = np.trace(gamma_l @ green @ gamma_r @ dag(green)).real
t_matched = np.sum(np.abs(tran)**2)
r_matched = np.sum(np.abs(refl)**2)
assert abs(t_caroli - t_matched) < 1e-8
assert abs(t_caroli - t_back) < 1e-8
assert abs(t_matched + r_matched - n_open) < 1e-8
channel_t = np.linalg.svd(tran, compute_uv=False)**2
block = (positive_root(gamma_r) @ green @ positive_root(gamma_l))
assert np.allclose(np.linalg.svd(block, compute_uv=False)[:n_open]**2,
                   channel_t, atol=1e-8)

# right lead left out of the root: the missing probability is T
s_left_only = s_from_root(positive_root(gamma_l), green)
missing = np.trace(one - dag(s_left_only) @ s_left_only).real
assert abs(missing - t_matched) < 1e-7

# dwell time, and phase breaking modelled as uniform absorption hbar/tau
tau_ps = 50.0
absorb = HBAR_MEV_S / (tau_ps * 1e-12)
dwell_left = np.trace(gamma_l @ dag(green) @ green).real
assert abs(dwell_left - np.sum(np.sum(np.abs(psi)**2, axis=0) / f_in)) \
    < 1e-7 * dwell_left
dwell = np.trace(root @ dag(green) @ green @ root).real / (2 * n_open)
dwell_ps = dwell * HBAR_MEV_S * 1e12
green_abs = np.linalg.inv(E_FERMI * one - h + 0.5j * absorb * one
                          - sigma_l - sigma_r)
s_abs = s_from_root(root, green_abs)
deficit = one - dag(s_abs) @ s_abs
assert size_of(deficit - absorb * root @ dag(green_abs) @ green_abs @ root) < 1e-8
mean_loss = np.trace(deficit).real / (2 * n_open)
assert mean_loss > 1e-4
assert abs(mean_loss - dwell_ps / tau_ps) < 0.1 * mean_loss


# ---------------- sizes of the neglected effects ---------------------------
def thermal_transmission(temperature):
    z, w = np.polynomial.legendre.leggauss(32)
    z, w = 8 * z, 8 * w
    weight = w / (4 * np.cosh(z / 2)**2)
    values = [transmission(E_FERMI + KB_MEV * temperature * q, wire) for q in z]
    return np.dot(weight, values) / weight.sum()


t_1k, t_4k = thermal_transmission(1.0), thermal_transmission(4.2)
t_fine = transmission(E_FERMI, build_wire(spacing=SPACING / 2))
t_high = transmission(E_FERMI, build_wire(height=1.1 * HEIGHT))
nonparabolicity_per_ev, growth_energy = 0.6, 50.0
mass_gain = nonparabolicity_per_ev * (E_FERMI + growth_energy) * 1e-3
t_mass = transmission(E_FERMI, build_wire(mass=MASS * (1 + mass_gain)))
g_factor, so_mev_nm = 0.44, 0.3
zeeman = g_factor * sc.value('Bohr magneton') * FIELD_T / sc.e * 1e3
k_fermi = np.sqrt(2 * MASS * sc.m_e * E_FERMI * 1e-3 * sc.e) / sc.hbar
density_cm2 = k_fermi**2 / (2 * np.pi) * 1e-4
spin_orbit = 2 * so_mev_nm * k_fermi * 1e-9
t_zeeman = transmission(E_FERMI + zeeman / 2, wire)
t_so = transmission(E_FERMI + spin_orbit / 2, wire)
mobility_cm2 = 1e6
free_path_um = sc.hbar * k_fermi * mobility_cm2 * 1e-4 / sc.e * 1e6
quantum_us = 2 * sc.e**2 / sc.h * 1e6

print("A. GENERAL TESTS")
print(f"largest unitarity error, 20 random 3-lead devices: {worst_random:.1e}")
print(f"smallest error if separate roots are summed: {smallest_naive_error:.3f}")
print(f"one level: Gamma_L = {level_gl} meV, Gamma_R = {level_gr} meV, "
      f"E - level = {level_de} meV")
print(f"one level: S = {level_s.real:.4f} {level_s.imag:+.4f} i, "
      f"|S| = {abs(level_s):.4f}")
print(f"one level, stacked S: T = {level_t:.4f}, R = {level_r:.4f}")
print("B. GaAs WIRE (rough typical parameters)")
print(f"effective mass: {MASS} m_e; width {WIDTH:.0f} nm; length {LENGTH:.0f} nm")
print(f"Fermi energy: {E_FERMI:.1f} meV; magnetic field: {FIELD_T:.1f} T")
print(f"obstacle: height {HEIGHT:.1f} meV, Gaussian range {RANGE:.1f} nm")
print(f"obstacle centre from wire centre: x = {X0:.1f} nm, y = {Y0:.1f} nm")
print(f"lattice spacing: {SPACING:.1f} nm; hopping: {hop:.3f} meV")
print(f"device matrix size N: {size}; sites across: {n}")
print(f"sheet density of the wide electron gas: {density_cm2:.3e} cm^-2")
print(f"open channels per lead: {n_open}")
print("transmission eigenvalues: " + ", ".join(f"{v:.5f}" for v in channel_t))
print(f"T, Caroli formula: {t_caroli:.6f}")
print(f"T, wave matching: {t_matched:.6f}")
print(f"R, wave matching: {r_matched:.6f}")
print(f"T + R, wave matching: {t_matched + r_matched:.6f}")
print(f"conductance quantum 2e^2/h: {quantum_us:.3f} uS")
print(f"zero-temperature conductance: {quantum_us * t_caroli:.2f} uS")
print(f"unitarity error of S: {wire_error:.1e}")
print(f"relative error of S as map of matched waves: {map_error:.1e}")
print(f"norm of S minus its transpose: {asymmetry:.4f}")
print(f"trace of 1 - S^dagger S, right lead left out: {missing:.6f}")
print(f"mean dwell time: {dwell_ps:.4f} ps")
print("C. NEGLECTED EFFECTS (rough inputs)")
print(f"phase-breaking time: {tau_ps:.0f} ps; absorption K: {absorb:.5f} meV")
print(f"mean loss 1 - S^dagger S per channel: {100 * mean_loss:.3f} %")
print(f"dwell time / phase-breaking time: {100 * dwell_ps / tau_ps:.3f} %")
print(f"change of T at 1 K: {t_1k - t_caroli:+.5f}")
print(f"change of T at 4.2 K: {t_4k - t_caroli:+.5f}")
print(f"change of T, lattice spacing halved: {t_fine - t_caroli:+.5f}")
print(f"change of T, obstacle 10 % higher: {t_high - t_caroli:+.5f}")
print(f"nonparabolicity: {nonparabolicity_per_ev} per eV; "
      f"growth-direction energy: {growth_energy:.0f} meV")
print(f"trial mass increase (in-plane mass rises nearly twice as much): {100 * mass_gain:.2f} %; "
      f"change of T: {t_mass - t_caroli:+.5f}")
print(f"Zeeman splitting (|g| = {g_factor}): {zeeman:.4f} meV")
print(f"change of T for half the Zeeman splitting: {t_zeeman - t_caroli:+.5f}")
print(f"spin-orbit splitting ({so_mev_nm} meV nm): {spin_orbit:.4f} meV")
print(f"change of T for half the spin-orbit splitting: {t_so - t_caroli:+.5f}")
print(f"mobility: {mobility_cm2:.0e} cm2/Vs; mean free path: {free_path_um:.2f} um")
print(f"device length / mean free path: {0.1 * LENGTH / free_path_um:.2f} %")
print("finished without a failed check")
```

Running it gives:

```
A. GENERAL TESTS
largest unitarity error, 20 random 3-lead devices: 2.6e-14
smallest error if separate roots are summed: 1.546
one level: Gamma_L = 0.3 meV, Gamma_R = 0.1 meV, E - level = 0.1 meV
one level: S = 0.6000 +0.8000 i, |S| = 1.0000
one level, stacked S: T = 0.6000, R = 0.4000
B. GaAs WIRE (rough typical parameters)
effective mass: 0.067 m_e; width 60 nm; length 120 nm
Fermi energy: 10.0 meV; magnetic field: 1.0 T
obstacle: height 15.0 meV, Gaussian range 12.0 nm
obstacle centre from wire centre: x = 10.0 nm, y = 8.0 nm
lattice spacing: 5.0 nm; hopping: 22.746 meV
device matrix size N: 275; sites across: 11
sheet density of the wide electron gas: 2.799e+11 cm^-2
open channels per lead: 2
transmission eigenvalues: 0.94291, 0.01259
T, Caroli formula: 0.955506
T, wave matching: 0.955506
R, wave matching: 1.044494
T + R, wave matching: 2.000000
conductance quantum 2e^2/h: 77.481 uS
zero-temperature conductance: 74.03 uS
unitarity error of S: 3.2e-15
relative error of S as map of matched waves: 6.7e-15
norm of S minus its transpose: 1.8355
trace of 1 - S^dagger S, right lead left out: 0.955506
mean dwell time: 0.8261 ps
C. NEGLECTED EFFECTS (rough inputs)
phase-breaking time: 50 ps; absorption K: 0.01316 meV
mean loss 1 - S^dagger S per channel: 1.638 %
dwell time / phase-breaking time: 1.652 %
change of T at 1 K: -0.00058
change of T at 4.2 K: -0.01051
change of T, lattice spacing halved: -0.00808
change of T, obstacle 10 % higher: -0.03508
nonparabolicity: 0.6 per eV; growth-direction energy: 50 meV
trial mass increase (in-plane mass rises nearly twice as much): 3.60 %; change of T: +0.01292
Zeeman splitting (|g| = 0.44): 0.0255 meV
change of T for half the Zeeman splitting: +0.00092
spin-orbit splitting (0.3 meV nm): 0.0796 meV
change of T for half the spin-orbit splitting: +0.00284
mobility: 1e+06 cm2/Vs; mean free path: 8.73 um
device length / mean free path: 1.37 %
finished without a failed check
```
